# Thermal Healing Length of a Monolayer on an Oxide: a program that tests the result

```python
# RESULT UNDER TEST: a supported monolayer of sheet thermal conductance K = k*t,
# losing heat through an interface (conductance G) and an oxide (thickness d,
# conductivity k_ox) in series, R = 1/G + d/k_ox, heals over L_H = sqrt(K*R)
# if oxide heat flow is vertical. With sideways oxide conduction above
# an isothermal sink, the far-field length is L = 1/kappa, the root with 0 < kappa*d < pi/2 of
#     K*kappa^2*(1/G + tan(kappa*d)/(k_ox*kappa)) = 1.
# theta = temperature above the sink; p = heating per area. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nm = 1e-9
# Rough typical values for monolayer MoS2 on SiO2 on silicon
k_film, t_film = 50.0, 0.615 * nm
G, k_ox, d_main = 15e6, 1.4, 30 * nm
T_sink = 300.0
length, width = 300 * nm, 5000 * nm
current_per_width, voltage = 200.0, 1.0      # A/m (= uA/um), V
free_path = 15 * nm                          # rough phonon mean free path
k_metal, t_metal, k_si = 100.0, 50 * nm, 140.0
K = k_film * t_film


def resistance(d, conductance=G):
    return 1 / conductance + d / k_ox


def local_length(d, conductance=G):
    return np.sqrt(K * resistance(d, conductance))


def solve_film(d, dx, n, source, n_channel=None, r_end=0.0, sideways=1.0):
    """Finite-volume film + oxide on x > 0, mirror plane at x = 0.
    Film cells from n_channel on are contacts held at the sink temperature."""
    ny = 30
    dy = d / ny
    cells = np.arange(n)
    film_links = np.full(n - 1, K / dx)
    total = n * (ny + 1)
    ground = np.zeros(total)
    ground[n * ny:] = 2 * k_ox * dx / dy
    if n_channel is not None:
        film_links[n_channel - 1] = 1 / (dx / (2 * K) + r_end)
        ground[n_channel:n] = 1e12
    a, b, c = [cells[:-1]], [cells[1:]], [film_links]
    a.append(cells)
    b.append(cells + n)
    c.append(np.full(n, dx / (1 / G + dy / (2 * k_ox))))
    for j in range(1, ny + 1):
        a.append(n * j + cells[:-1])
        b.append(n * j + cells[1:])
        c.append(np.full(n - 1, sideways * k_ox * dy / dx))
        if j < ny:
            a.append(n * j + cells)
            b.append(n * (j + 1) + cells)
            c.append(np.full(n, k_ox * dx / dy))
    a, b, c = np.concatenate(a), np.concatenate(b), np.concatenate(c)
    every = np.arange(total)
    rows = np.concatenate([a, b, a, b, every])
    cols = np.concatenate([a, b, b, a, every])
    vals = np.concatenate([c, c, -c, -c, ground])
    matrix = coo_matrix((vals, (rows, cols)), shape=(total, total)).tocsc()
    rhs = np.zeros(total)
    rhs[:n] = source
    return spsolve(matrix, rhs)[:n]


def true_kappa(d):
    def condition(kap):
        return K * kap**2 / G + K * kap * np.tan(kap * d) / k_ox - 1
    top = np.pi / (2 * d)
    return brentq(condition, 1e-6 * top, top * (1 - 1e-10), xtol=1e-3)


def slow_amplitude(d, kap):
    """Weight of exp(-kappa*x) for a line source of 1 W/m, from the residue."""
    def denominator(s):
        return -K * s**2 + 1 / (1 / G + np.tan(s * d) / (k_ox * s))
    h = 1e-5 * kap
    return -2 * h / (denominator(kap + h) - denominator(kap - h))


def source_temperature(d):
    """Film temperature at a line source of 1 W/m, by Fourier quadrature."""
    scale = local_length(d)

    def integrand(v):
        q = v / scale
        loss = 1 / (1 / G + np.tanh(q * d) / (k_ox * q))
        return 1 / (np.pi * scale * (K * q**2 + loss))
    return (quad(integrand, 0, 1, epsrel=1e-9)[0]
            + quad(integrand, 1, np.inf, epsrel=1e-9)[0])


print("INPUTS (rough typical values, monolayer MoS2 on SiO2/Si)")
print(f"k = {k_film:.0f} W/m/K, t = {t_film/nm:.3f} nm, K = {K*1e9:.2f} nW/K")
print(f"G = {G/1e6:.0f} MW/m2/K, k_ox = {k_ox:.1f} W/m/K, "
      f"d = {d_main/nm:.0f} nm, T0 = {T_sink:.0f} K")
print(f"channel {length/nm:.0f} nm long, {width/nm:.0f} nm wide, "
      f"{current_per_width:.0f} uA/um, {voltage:.1f} V")
R = resistance(d_main)
L_H = local_length(d_main)
print("LOCAL HEALING LENGTH")
print(f"interface resistance 1/G = {1e9/G:.2f} m2K/GW")
print(f"oxide resistance d/k_ox = {1e9*d_main/k_ox:.2f} m2K/GW")
print(f"total R = {1e9*R:.2f} m2K/GW, 1/R = {1e-6/R:.2f} MW/m2/K")
print(f"L_H = {L_H/nm:.2f} nm = {L_H*1e6:.4f} um")
step = 1e-4
slope = (np.log(local_length(d_main, G * (1 + step)))
         - np.log(local_length(d_main, G * (1 - step)))) / (2 * step)
assert abs(slope + 1 / (2 * G * R)) < 1e-6
print(f"sensitivity dlnL_H/dlnG = {slope:.3f}")

print("SIDEWAYS CONDUCTION IN THE OXIDE (line source on the film)")
for d in (30 * nm, 90 * nm, 300 * nm):
    L_loc = local_length(d)
    kap = true_kappa(d)
    L_true = 1 / kap
    assert L_true > L_loc and L_true > 2 * d / np.pi
    dx = L_loc / 40
    n = int(14 * L_true / dx)
    source = np.zeros(n)
    source[0] = 0.5
    theta = solve_film(d, dx, n, source)
    i1, i2 = int(5 * L_true / dx), int(7 * L_true / dx)
    L_grid = (i2 - i1) * dx / np.log(theta[i1] / theta[i2])
    assert abs(L_grid / L_true - 1) < 3e-3
    amp = slow_amplitude(d, kap)
    far = amp * np.cosh(kap * dx / 2) * np.exp(-kap * (i1 + 0.5) * dx)
    assert abs(theta[i1] / far - 1) < 1e-2
    peak = source_temperature(d)
    # first grid cell lies dx/2 from the source; the cusp slope is 1/(2K)
    assert abs(theta[0] / (peak - dx / (4 * K)) - 1) < 5e-3
    assert 0 < amp < peak
    print(f"d = {d/nm:.0f} nm: L_H = {L_loc/nm:.1f} nm, root L = "
          f"{L_true/nm:.1f} nm, grid L = {L_grid/nm:.1f} nm")
    print(f"   slowest-mode share at source = {amp/peak:.3f}, "
          f"source theta / local value = {peak*2*K/L_loc:.3f}")
    if d == d_main:
        L_exp = np.sqrt(L_loc**2 + d**2 * (d / k_ox) / (3 * R))
        assert abs(L_exp - L_true) < 0.25 * (L_true - L_loc)
        print(f"   expanded formula L = {L_exp/nm:.2f} nm, "
              f"root L = {L_true/nm:.2f} nm")

# Uniformly heated channel between contacts
p = current_per_width * voltage / length
plateau = p * R
u = length / (2 * L_H)


def channel_profile(x, r_end=0.0):
    factor = 1 / (np.cosh(u) + r_end * np.sqrt(K / R) * np.sinh(u))
    return plateau * (1 - factor * np.cosh(x / L_H))


def channel_mean(r_end=0.0):
    factor = 1 / (np.cosh(u) + r_end * np.sqrt(K / R) * np.sinh(u))
    return plateau * (1 - factor * np.sinh(u) / u)


m = 150
dx = length / (2 * m)
n = m + 300
x = (np.arange(m) + 0.5) * dx
source = np.where(np.arange(n) < m, p * dx, 0.0)
grid = solve_film(d_main, dx, n, source, m, sideways=0.0)[:m]
assert np.max(np.abs(grid - channel_profile(x))) < 1e-3 * plateau
assert abs(grid.mean() - channel_mean()) < 1e-3 * plateau
contact_share = grid[-1] * 2 * K / dx / (p * length / 2)
assert abs(contact_share - np.tanh(u) / u) < 2e-3
print("HEATED CHANNEL, ENDS AT T0, d = 30 nm")
print(f"p = {p/1e6:.1f} MW/m2, plateau pR = {plateau:.2f} K, u = {u:.3f}")
print(f"mid rise = {channel_profile(0.0):.2f} K, "
      f"mean rise = {channel_mean():.2f} K")
print(f"heat leaving by contacts = {100*np.tanh(u)/u:.1f} % "
      f"(grid {100*contact_share:.1f} %)")
for ell in (100 * nm, 1000 * nm):
    v = ell / (2 * L_H)
    print(f"same p, length {ell/nm:.0f} nm: mean/plateau = "
          f"{1-np.tanh(v)/v:.3f}")

print("NEGLECTED EFFECTS FOR THE 300 nm CHANNEL")
spread = solve_film(d_main, dx, n, source, m)[:m]
print(f"oxide spreading: mid rise {spread[0]:.2f} K, "
      f"mean rise {spread.mean():.2f} K")


# Grey phonons in two dimensions, lengths in units of the mean free path
def transport_matrix(n_angles, absorption):
    mu = np.cos((np.arange(n_angles) + 0.5) * np.pi / n_angles)
    mixing = np.full((n_angles, n_angles), 1 / n_angles)
    return mu, (mixing - (1 + absorption) * np.eye(n_angles)) / mu[:, None]


def slip_length(n_angles):
    mu, matrix = transport_matrix(n_angles, 0.0)
    rates, modes = np.linalg.eig(matrix)
    decaying = modes[:, rates.real < -0.5].real
    assert decaying.shape[1] == n_angles // 2 - 1
    incoming = mu > 0
    system = np.column_stack([np.ones(incoming.sum()), decaying[incoming]])
    return np.linalg.solve(system, mu[incoming])[0]


absorption = free_path**2 / (2 * L_H**2)
rates = np.linalg.eigvals(transport_matrix(80, absorption)[1]).real
decay = rates[rates > 0].min()
assert abs(decay - np.sqrt(2 * absorption + absorption**2)) < 1e-6
slip = slip_length(80)
assert abs(slip - slip_length(40)) < 5e-3
assert abs(slip - np.pi / 4) < 0.06      # simple flux-matching estimate
r_slip = slip * free_path / K
r_metal = 1 / np.sqrt(k_metal * t_metal / R)
for r_end in (r_slip, r_metal):
    grid = solve_film(d_main, dx, n, source, m, r_end, sideways=0.0)[:m]
    assert np.max(np.abs(grid - channel_profile(x, r_end))) < 1e-3 * plateau
print(f"phonon free path {free_path/nm:.0f} nm: interior decay length "
      f"{free_path/decay/nm:.2f} nm")
print(f"   contact slip = {slip:.3f} free paths = "
      f"{slip*free_path/nm:.1f} nm, estimated mean rise {channel_mean(r_slip):.2f} K")
print(f"ideally joined metal contacts ({t_metal/nm:.0f} nm, {k_metal:.0f} W/m/K): "
      f"mean rise {channel_mean(r_metal):.2f} K")


# Mean temperature of a uniformly heated rectangle on a half-space
def rectangle_integral(a, b):
    def inner(s):
        return (a - s) * (b * np.arcsinh(b / s) - np.hypot(s, b) + s)
    return 4 * quad(inner, 0, a, epsabs=0, epsrel=1e-8)[0]


square = 4 * np.arcsinh(1) - 4 * (np.sqrt(2) - 1) / 3
assert abs(rectangle_integral(1.0, 1.0) - square) < 1e-6
ratio = width / length
r_si = length * rectangle_integral(1.0, ratio) / (2 * np.pi * k_si * ratio)
print(f"silicon spreading (k = {k_si:.0f} W/m/K): {1e9*r_si:.2f} m2K/GW, "
      f"at most {p*r_si:.2f} K")
T_mid = T_sink + channel_profile(0.0)
print(f"k falling as 1/T: L_H at {T_mid:.0f} K = "
      f"{L_H*np.sqrt(T_sink/T_mid)/nm:.1f} nm")
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
sheet_sigma = current_per_width * length / voltage
K_el = lorenz * sheet_sigma * T_sink
print(f"electronic sheet conductance if degenerate = {K_el*1e9:.3f} nW/K "
      f"({100*K_el/K:.2f} % of K)")
radiation = 4 * const.sigma * T_sink**3
print(f"black-body radiation = {radiation:.2f} W/m2/K "
      f"({radiation*R:.1e} of 1/R)")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical values, monolayer MoS2 on SiO2/Si)
k = 50 W/m/K, t = 0.615 nm, K = 30.75 nW/K
G = 15 MW/m2/K, k_ox = 1.4 W/m/K, d = 30 nm, T0 = 300 K
channel 300 nm long, 5000 nm wide, 200 uA/um, 1.0 V
LOCAL HEALING LENGTH
interface resistance 1/G = 66.67 m2K/GW
oxide resistance d/k_ox = 21.43 m2K/GW
total R = 88.10 m2K/GW, 1/R = 11.35 MW/m2/K
L_H = 52.05 nm = 0.0520 um
sensitivity dlnL_H/dlnG = -0.378
SIDEWAYS CONDUCTION IN THE OXIDE (line source on the film)
d = 30 nm: L_H = 52.0 nm, root L = 52.8 nm, grid L = 52.8 nm
   slowest-mode share at source = 0.990, source theta / local value = 0.992
   expanded formula L = 52.74 nm, root L = 52.82 nm
d = 90 nm: L_H = 63.5 nm, root L = 77.4 nm, grid L = 77.3 nm
   slowest-mode share at source = 0.749, source theta / local value = 0.946
d = 300 nm: L_H = 92.9 nm, root L = 205.6 nm, grid L = 205.6 nm
   slowest-mode share at source = 0.411, source theta / local value = 0.794
HEATED CHANNEL, ENDS AT T0, d = 30 nm
p = 666.7 MW/m2, plateau pR = 58.73 K, u = 2.882
mid rise = 52.17 K, mean rise = 38.48 K
heat leaving by contacts = 34.5 % (grid 34.5 %)
same p, length 100 nm: mean/plateau = 0.225
same p, length 1000 nm: mean/plateau = 0.896
NEGLECTED EFFECTS FOR THE 300 nm CHANNEL
oxide spreading: mid rise 51.94 K, mean rise 38.29 K
phonon free path 15 nm: interior decay length 51.52 nm
   contact slip = 0.818 free paths = 12.3 nm, estimated mean rise 42.32 K
ideally joined metal contacts (50 nm, 100 W/m/K): mean rise 39.94 K
silicon spreading (k = 140 W/m/K): 2.75 m2K/GW, at most 1.83 K
k falling as 1/T: L_H at 352 K = 48.0 nm
electronic sheet conductance if degenerate = 0.440 nW/K (1.43 % of K)
black-body radiation = 6.12 W/m2/K (5.4e-07 of 1/R)
finished without a failed check
```
